# Hyperfine fields of high-spin Fe3+ and Fe2+: contact, orbital, dipolar terms: test program

```python
"""Magnetic field at the iron nucleus in high-spin Fe3+ (3d5) and Fe2+ (3d6).

Result under test, components counted along the electron spin S:
  Fe3+            : B = Bc
  Fe2+, singlet   : B = Bc - P*S*(g-2) + P*q/2
  Fe2+, doublet z : B = Bc - P + P/7
Bc = -(2/3) mu0 muB rho_s(0): contact field, rho_s(0) spin density at nucleus
P  = (mu0/4pi) 2 muB <r^-3>: field scale of the 3d shell
q  = <3 n^2 - 1> of the minority-spin orbital, n = direction cosine on the axis
g-2 = 8|lam|/Delta (z) or 2|lam|/delta (x), lam = -zeta/4, for an xy ground orbital
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import gamma, eval_legendre, eval_genlaguerre, roots_laguerre
from pyscf import gto, scf

MU_B = const.physical_constants["Bohr magneton"][0]
MU_0 = const.physical_constants["vacuum mag. permeability"][0]
A_0 = const.physical_constants["Bohr radius"][0]
field_unit = MU_0 * MU_B / A_0**3          # tesla
contact_unit = 2 / 3 * field_unit          # tesla per (electron / a0^3)
shell_unit = 2 * field_unit / (4 * np.pi)  # tesla per a0^-3

# ---- The three fields from current loops (lengths a0, fields mu0 muB/a0^3) ----
x_r, w_r = np.polynomial.legendre.leggauss(100)
x_t, w_t = np.polynomial.legendre.leggauss(40)
radius, w_r = 12.5 * (x_r + 1), 12.5 * w_r
theta, w_t = np.pi / 2 * (x_t + 1), np.pi / 2 * w_t
R, TH = np.meshgrid(radius, theta, indexing="ij")
RHO, ZZ = R * np.sin(TH), R * np.cos(TH)


def loop_field(current):
    """Axial field at the centre of coaxial loops with azimuthal current density."""
    return 0.5 * np.einsum("i,j,ij->", w_r, w_t, current * np.sin(TH)**2)


def density_d(rho, z):
    """Hydrogenic 3d density, m = 1, nuclear charge 3, for which <r^-3> = 1/15."""
    return (2**7 / 720 * 15 / (8 * np.pi) * rho**2 * z**2
            * np.exp(-2 * np.hypot(rho, z)))


def density_s(rho, z):
    return np.exp(-2 * np.hypot(rho, z)) / np.pi


def magnetization_current(density, step=1e-4):
    """Azimuthal curl of M_z = -density (one electron with spin up)."""
    return (density(RHO + step, ZZ) - density(RHO - step, ZZ)) / (2 * step)


p_test = 2 / (4 * np.pi) / 15
assert abs(loop_field(-2 * density_d(RHO, ZZ) / RHO) / (-p_test) - 1) < 1e-5
assert abs(loop_field(magnetization_current(density_d)) / (-p_test / 7) - 1) < 1e-4
assert abs(loop_field(magnetization_current(density_s)) / (-2 / 3 / np.pi) - 1) < 1e-3

# ---- Spin-polarized Hartree-Fock for the free ions, Gaussian basis ----
exponents = {0: 0.3 * 2.0**np.arange(27), 1: 0.2 * 2.5**np.arange(12),
             2: 0.15 * 2.3**np.arange(10)}
basis = [[l, [float(a), 1.0]] for l in exponents for a in exponents[l]]
mol = gto.M(atom="Fe 0 0 0", basis={"Fe": basis}, charge=3, spin=5, verbose=0)
blocks, d_exponents = {}, []
first_ao = mol.ao_loc_nr()
for shell in range(mol.nbas):
    l = int(mol.bas_angular(shell))
    if l == 2:
        d_exponents.append(mol.bas_exp(shell)[0])
    for m in range(2 * l + 1):
        blocks.setdefault((l, m), []).append(int(first_ao[shell]) + m)
overlap = mol.intor("int1e_ovlp")
kinetic = mol.intor("int1e_kin")
h_core = kinetic + mol.intor("int1e_nuc")
repulsion = mol.intor("int2e", aosym="s8")
ao_at_nucleus = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
same_block = np.zeros(overlap.shape)
for idx in blocks.values():
    same_block[np.ix_(idx, idx)] = 1.0
s_val, s_vec = eigh(overlap)
ortho = s_vec / np.sqrt(s_val)

# matrix of r^-3 between normalized d Gaussians
a_d = np.array(d_exponents)
norm_d = np.sqrt(2 * (2 * a_d)**3.5 / gamma(3.5))
inverse_cube = np.outer(norm_d, norm_d) / (2 * np.add.outer(a_d, a_d)**2)


def block_orbitals(matrix, key):
    idx = blocks[key]
    return eigh(matrix[np.ix_(idx, idx)], overlap[np.ix_(idx, idx)])[1]


# basis check on the one-electron ion, whose closed forms are known
c_1s = block_orbitals(h_core, (0, 0))[:, 0]
c_3d = block_orbitals(h_core, (2, 0))[:, 0]
cusp_ratio = (ao_at_nucleus[blocks[0, 0]] @ c_1s)**2 / (26**3 / np.pi)
cube_ratio = (c_3d @ inverse_cube @ c_3d) / (26**3 / 405)
assert abs(cusp_ratio - 1) < 0.02 and abs(cube_ratio - 1) < 0.01


def hartree_fock(minority_d):
    """Return s-shell spin densities at the nucleus, <r^-3> by spin, virial ratio."""
    guess = np.asarray(scf.hf.init_guess_by_minao(mol))
    dm = np.array([guess / 2, guess / 2])
    focks, errors = [], []
    last_energy, last_spin = 0.0, 0.0
    for _ in range(70):
        vj, vk = scf.hf.dot_eri_dm(repulsion, dm, hermi=1)
        fock = (h_core + vj[0] + vj[1] - vk) * same_block
        energy = 0.5 * np.sum((h_core + fock) * dm)
        err = np.array([ortho.T @ (f @ d @ overlap - overlap @ d @ f) @ ortho
                        for f, d in zip(fock, dm)]).ravel()
        focks, errors = (focks + [fock])[-8:], (errors + [err])[-8:]
        weight = 1 / np.array([np.linalg.norm(e) + 1e-14 for e in errors])
        unit = np.array(errors) * weight[:, None]
        mix = weight * np.linalg.lstsq(unit @ unit.T, weight, rcond=1e-12)[0]
        fock = np.tensordot(mix / mix.sum(), np.array(focks), axes=1)
        dm, occupied = np.zeros_like(dm), {}
        for spin in (0, 1):
            for (l, m), idx in blocks.items():
                count = {0: 3, 1: 2, 2: 1}[l]
                if l == 2 and spin == 1:
                    count = 1 if (minority_d and m == 0) else 0
                c = block_orbitals(fock[spin], (l, m))[:, :count]
                occupied[spin, l, m] = c
                dm[spin][np.ix_(idx, idx)] = c @ c.T
        s_ao = ao_at_nucleus[blocks[0, 0]]
        shells = (s_ao @ occupied[0, 0, 0])**2 - (s_ao @ occupied[1, 0, 0])**2
        steps = (abs(energy - last_energy), abs(shells.sum() - last_spin))
        done = steps[0] < 1e-6 and steps[1] < 1e-4
        last_energy, last_spin = energy, shells.sum()
        if done:
            break
    assert done, f"Hartree-Fock did not converge: {steps}"
    cubes = [float(np.sum(occupied[s, 2, 0] * (inverse_cube @ occupied[s, 2, 0])))
             for s in (0, 1)]
    return shells, cubes, -energy / np.sum(kinetic * dm)


def radial_hartree_fock_fe3():
    """Same ion by another road: radial equations in orthonormal Laguerre functions."""
    x = np.linspace(np.log(1e-5), np.log(30.0), 1500)
    r = np.exp(x)
    w = r * (x[1] - x[0])
    sizes = {0: (26, 12.0), 1: (20, 8.0), 2: (18, 5.0)}   # number, decay constant
    filled = {0: (3, 3), 1: (2, 2), 2: (1, 0)}     # radial orbitals, spin up and down
    node, node_w = np.polynomial.legendre.leggauss(8)
    y, y_w = roots_laguerre(50)

    def repel(k, source):
        """Integral of r_<^k / r_>^(k+1) times each column of source."""
        inner = (w * r**k)[:, None] * source
        outer = (w * r**(-k - 1.0))[:, None] * source
        beyond = np.cumsum(outer[::-1], axis=0)[::-1] - outer
        return ((r**(-k - 1.0))[:, None] * np.cumsum(inner, axis=0)
                + (r**k)[:, None] * beyond)

    H, B, V = {}, {}, {}
    for l, (size, decay) in sizes.items():
        n, a = np.arange(size), 2 * l + 2
        norm = np.sqrt((2 * decay)**(a + 1) * gamma(n + 1) / gamma(n + a + 1))
        # one-electron integrals by quadrature that is exact for these functions
        q = (y / (2 * decay))[:, None]
        qw = (y_w / (2 * decay))[:, None]
        lag = eval_genlaguerre(n[None, :], a, y[:, None])
        slope = -np.where(n > 0, eval_genlaguerre(np.maximum(n - 1, 0)[None, :],
                                                  a + 1, y[:, None]), 0.0)
        f = norm * q**(l + 1) * lag
        df = norm * ((l + 1) * q**l * lag - decay * q**(l + 1) * lag
                     + 2 * decay * q**(l + 1) * slope)
        assert np.allclose(f.T @ (qw * f), np.eye(size), atol=1e-7)
        H[l] = (0.5 * df.T @ (qw * df) + 0.5 * l * (l + 1) * f.T @ (qw * f / q**2)
                - 26 * f.T @ (qw * f / q))
        B[l] = (norm * (r**(l + 1) * np.exp(-decay * r))[:, None]
                * eval_genlaguerre(n[None, :], a, 2 * decay * r[:, None]))
        V[l] = [np.zeros((size, size)), np.zeros((size, size))]
        if l == 0:
            slope_at_nucleus = norm * (n + 1) * (n + 2) / 2
    last = 0.0
    for _ in range(60):
        coef = {(l, s): eigh(H[l] + V[l][s])[1][:, :filled[l][s]]
                for l in B for s in (0, 1)}
        orb = {key: B[key[0]] @ c for key, c in coef.items()}
        charge = sum((2 * l + 1) * np.sum(u**2, axis=1) for (l, s), u in orb.items())
        hartree = repel(0, charge[:, None])[:, 0]
        shells = ((slope_at_nucleus @ coef[0, 0])**2
                  - (slope_at_nucleus @ coef[0, 1])**2) / (4 * np.pi)
        change, last = abs(shells.sum() - last), shells.sum()
        for l in B:
            coulomb = B[l].T @ ((w * hartree)[:, None] * B[l])
            for s in (0, 1):
                if filled[l][s] == 0:
                    continue
                exchange = np.zeros_like(coulomb)
                for lp in B:
                    for column in orb[lp, s].T:
                        pair = B[l] * column[:, None]
                        for k in range(abs(l - lp), l + lp + 1, 2):
                            angular = 0.5 * np.sum(
                                node_w * eval_legendre(l, node)
                                * eval_legendre(k, node) * eval_legendre(lp, node))
                            exchange += ((2 * lp + 1) * angular
                                         * pair.T @ (w[:, None] * repel(k, pair)))
                V[l][s] = 0.6 * V[l][s] + 0.4 * (coulomb - exchange)
    assert change < 1e-4, f"radial Hartree-Fock did not converge: {change}"
    return shells, float(np.sum(w * orb[2, 0][:, 0]**2 / r**3))


shells3, cubes3, virial3 = hartree_fock(False)
shells2, cubes2, virial2 = hartree_fock(True)
assert abs(virial3 - 1) < 1e-3 and abs(virial2 - 1) < 1e-3
contact3 = -contact_unit * shells3.sum()
contact2 = -contact_unit * shells2.sum()
P = shell_unit * cubes2[1]
radial_shells, radial_cube = radial_hartree_fock_fe3()
radial_contact = -contact_unit * radial_shells.sum()
report = (f"Gaussian Fe3+ {contact3:.2f} T {shells3}, Fe2+ {contact2:.2f} T {shells2},"
          f" radial Fe3+ {radial_contact:.2f} T {radial_shells},"
          f" <r^-3> {cubes3[0]:.3f} and {radial_cube:.3f}, 1s check {cusp_ratio:.5f}")
# 2s and 3s have opposite signs, which amplifies basis errors of about 1% per shell
assert abs(contact3 / radial_contact - 1) < 0.05, report
assert abs(cubes3[0] / radial_cube - 1) < 0.01, report
assert shells3[1] < 0 < shells3[2], report
# the rough rule for solids fixes the sign and the order of magnitude only
assert 0.5 < contact3 / 5 / 11 < 2, report
assert 0.5 < contact2 / 4 / 11 < 2, report

# ---- Angular matrices of the d shell by quadrature on the sphere ----
u, wu = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
U, PHI = np.meshgrid(u, phi, indexing="ij")
w_sphere = np.repeat(wu, 16) * 2 * np.pi / 16
n_hat = np.array([np.sqrt(1 - U**2) * np.cos(PHI),
                  np.sqrt(1 - U**2) * np.sin(PHI), U]).reshape(3, -1).T
# quadratic forms in the order xy, yz, z2, xz, x2-y2
forms = np.array([[[0, 1, 0], [1, 0, 0], [0, 0, 0]],
                  [[0, 0, 0], [0, 0, 1], [0, 1, 0]],
                  [[-1, 0, 0], [0, -1, 0], [0, 0, 2]],
                  [[0, 0, 1], [0, 0, 0], [1, 0, 0]],
                  [[1, 0, 0], [0, -1, 0], [0, 0, 0]]], float)
raw = np.einsum("pa,kab,pb->kp", n_hat, forms, n_hat)
forms /= np.sqrt(raw**2 @ w_sphere)[:, None, None]
d_fun = np.einsum("pa,kab,pb->kp", n_hat, forms, n_hat)
gradient = 2 * np.einsum("kab,pb->kpa", forms, n_hat)
l_on_d = -1j * np.cross(n_hat[None], gradient)
l_mat = np.einsum("p,jp,kpa->ajk", w_sphere, d_fun, l_on_d)
tensor = 3 * np.einsum("pa,pb->abp", n_hat, n_hat) - np.eye(3)[:, :, None]
q_mat = np.einsum("p,jp,abp,kp->abjk", w_sphere, d_fun, tensor, d_fun)
for a in range(3):
    for b in range(3):
        anti = l_mat[a] @ l_mat[b] + l_mat[b] @ l_mat[a]
        equivalent = -2 / 21 * (1.5 * anti - 6 * (a == b) * np.eye(5))
        assert np.allclose(q_mat[a, b], equivalent, atol=1e-10)
q_xy = [q_mat[a, a, 0, 0] for a in range(3)]
assert np.allclose(q_xy, [2 / 7, 2 / 7, -4 / 7])

spin_half = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def high_spin_operators(n_electrons):
    """Highest-spin term of d^n from determinants: S, L, dipolar sum, projector."""
    dets = [d for d in range(1024) if bin(d).count("1") == n_electrons]
    place = {d: i for i, d in enumerate(dets)}
    rows, cols, ps, qs, signs = [], [], [], [], []
    for d in dets:
        for q in range(10):
            if not d >> q & 1:
                continue
            rest = d ^ (1 << q)
            for p in range(10):
                if rest >> p & 1:
                    continue
                swaps = (bin(d & ((1 << q) - 1)).count("1")
                         + bin(rest & ((1 << p) - 1)).count("1"))
                rows.append(place[rest | 1 << p])
                cols.append(place[d])
                ps.append(p)
                qs.append(q)
                signs.append((-1)**swaps)
    signs = np.array(signs)

    def lift(one_electron):
        full = np.zeros((len(dets), len(dets)), complex)
        np.add.at(full, (rows, cols), signs * one_electron[ps, qs])
        return full

    total_spin = [lift(np.kron(s, np.eye(5))) for s in spin_half]
    value, vector = eigh(sum(s @ s for s in total_spin))
    keep = vector[:, value > value[-1] - 0.1]

    def project(one_electron):
        return keep.conj().T @ lift(one_electron) @ keep

    S = [project(np.kron(s, np.eye(5))) for s in spin_half]
    L = [project(np.kron(np.eye(2), l)) for l in l_mat]
    D = [project(sum(np.kron(spin_half[b], q_mat[a, b]) for b in range(3)))
         for a in range(3)]
    return S, L, D, project


S5, L5, D5, _ = high_spin_operators(5)
assert S5[0].shape == (6, 6)
residue5 = max(np.abs(op).max() for op in L5 + D5)
assert residue5 < 1e-10      # no orbital or dipolar field in the half-filled shell

S6, L6, D6, project6 = high_spin_operators(6)
assert S6[0].shape == (25, 25)
spin_orbit = project6(sum(np.kron(s, l) for s, l in zip(spin_half, l_mat)))
assert np.allclose(spin_orbit, -0.25 * sum(s @ l for s, l in zip(S6, L6)), atol=1e-9)

Delta, delta, zeta, align = 10000.0, 1000.0, 400.0, 200.0   # cm^-1
lam = -zeta / 4
singlet = [0.0, delta, Delta, delta, Delta]
doublet = [delta, 0.0, Delta, 0.0, Delta]


def ground_averages(levels, coupling, axis):
    """<S>, <L> and dipolar sum along the axis in the spin-aligned ground state."""
    H = (project6(np.kron(np.eye(2), np.diag(levels))) + coupling * spin_orbit
         - align * S6[axis])
    v = eigh(H)[1][:, 0]
    return [float((v.conj() @ op[axis] @ v).real) for op in (S6, L6, D6)]


def leading_order(case, coupling):
    """<L> and dipolar sum from the derived formulas."""
    lam_abs = coupling / 4
    return {"xy, spin along z": (2 * 8 * lam_abs / Delta, 2 / 7),
            "xy, spin along x": (2 * 2 * lam_abs / delta, -1 / 7),
            "xz/yz, spin along z": (1.0, -1 / 7)}[case]


cases = {"xy, spin along z": (singlet, 2), "xy, spin along x": (singlet, 0),
         "xz/yz, spin along z": (doublet, 2)}
results = {}
for case, (levels, axis) in cases.items():
    # weak coupling: the neglected terms are of relative order |lam|/delta = 0.001
    s_w, l_w, d_w = ground_averages(levels, zeta / 100, axis)
    l_f, d_f = leading_order(case, zeta / 100)
    assert abs(s_w - 2) < 1e-3
    assert abs(l_w / l_f - 1) < 0.02 and abs(d_w - d_f) < 2e-3
    s_x, l_x, d_x = ground_averages(levels, zeta, axis)
    l_f, d_f = leading_order(case, zeta)
    formula = [contact2, -P * l_f, -P * d_f]
    diagonal = [contact2 * s_x / 2, -P * l_x, -P * d_x]
    results[case] = (formula, diagonal, s_x, l_x)

B_z = sum(results["xy, spin along z"][1])
B_x = sum(results["xy, spin along x"][1])
B_doublet = sum(results["xz/yz, spin along z"][1])
assert B_z < 0.8 * contact3 and B_x < contact3 and B_x - B_z > 5, (B_z, B_x, contact3)
assert abs(B_doublet) < 0.5 * contact3, (B_doublet, contact3)

print("Fields in T, positive along the electron spin S")
print(f"contact field per unit spin density: {contact_unit:.3f} T a0^3")
print(f"3d field scale per unit <r^-3>: {shell_unit:.3f} T a0^3")
print(f"basis check, 1s density / closed form: {cusp_ratio:.4f}")
print(f"basis check, 3d <r^-3> / closed form: {cube_ratio:.4f}")
for name, shells in (("Fe3+", shells3), ("Fe2+", shells2)):
    for n, value in enumerate(shells, 1):
        print(f"{name} {n}s: spin density {value:.4f} a0^-3,"
              f" field {-contact_unit * value:.2f} T")
    print(f"{name} total spin density at nucleus: {shells.sum():.4f} a0^-3")
print(f"Fe3+ contact field: {contact3:.2f} T, per unpaired spin {contact3 / 5:.2f} T")
print(f"Fe3+ contact field, separate radial calculation: {radial_contact:.2f} T")
print(f"Fe2+ contact field: {contact2:.2f} T, per unpaired spin {contact2 / 4:.2f} T")
print(f"per-spin field / 11 T rule: Fe3+ {contact3 / 55:.3f}, Fe2+ {contact2 / 44:.3f}")
print(f"Fe3+ largest orbital or dipolar matrix element: {residue5:.1e}")
print(f"Fe3+ <r^-3> of 3d: {cubes3[0]:.3f} a0^-3, radial {radial_cube:.3f} a0^-3")
print(f"Fe2+ <r^-3> of minority 3d: {cubes2[1]:.3f} a0^-3")
print(f"Fe2+ field scale P: {P:.2f} T")
print(f"Fe2+ contact parameter Bc/(P S): {contact2 / (2 * P):.3f}")
print(f"q of xy along x, y, z: {q_xy[0]:.4f} {q_xy[1]:.4f} {q_xy[2]:.4f}")
print(f"Delta {Delta:.0f}, delta {delta:.0f}, zeta {zeta:.0f}, lambda {lam:.0f} cm^-1")
print(f"spin-alignment energy: {align:.0f} cm^-1")
print(f"g-2 for xy: along z {8 * abs(lam) / Delta:.3f}, along x {2 * abs(lam) / delta:.3f}")
for case, (formula, diagonal, s_x, l_x) in results.items():
    print(f"Fe2+ {case}: <S> {s_x:.4f}, <L> {l_x:.4f} (diagonalization)")
    for label, parts in (("formula", formula), ("diagonalization", diagonal)):
        print(f"  {label}: contact {parts[0]:.2f}, orbital {parts[1]:.2f},"
              f" dipolar {parts[2]:.2f}, total {sum(parts):.2f} T")
print(f"Fe2+ / Fe3+ field: xy z {B_z / contact3:.3f}, xy x {B_x / contact3:.3f},"
      f" xz/yz z {B_doublet / contact3:.3f}")
print("no test failed")
```

Printed output:

```
Fields in T, positive along the electron spin S
contact field per unit spin density: 52.430 T a0^3
3d field scale per unit <r^-3>: 12.517 T a0^3
basis check, 1s density / closed form: 0.9967
basis check, 3d <r^-3> / closed form: 0.9994
Fe3+ 1s: spin density -0.1076 a0^-3, field 5.64 T
Fe3+ 2s: spin density -3.5066 a0^-3, field 183.85 T
Fe3+ 3s: spin density 2.1882 a0^-3, field -114.73 T
Fe3+ total spin density at nucleus: -1.4259 a0^-3
Fe2+ 1s: spin density -0.0745 a0^-3, field 3.91 T
Fe2+ 2s: spin density -2.5823 a0^-3, field 135.39 T
Fe2+ 3s: spin density 1.4276 a0^-3, field -74.85 T
Fe2+ total spin density at nucleus: -1.2292 a0^-3
Fe3+ contact field: 74.76 T, per unpaired spin 14.95 T
Fe3+ contact field, separate radial calculation: 75.01 T
Fe2+ contact field: 64.45 T, per unpaired spin 16.11 T
per-spin field / 11 T rule: Fe3+ 1.359, Fe2+ 1.465
Fe3+ largest orbital or dipolar matrix element: 3.0e-15
Fe3+ <r^-3> of 3d: 5.743 a0^-3, radial 5.744 a0^-3
Fe2+ <r^-3> of minority 3d: 4.734 a0^-3
Fe2+ field scale P: 59.26 T
Fe2+ contact parameter Bc/(P S): 0.544
q of xy along x, y, z: 0.2857 0.2857 -0.5714
Delta 10000, delta 1000, zeta 400, lambda -100 cm^-1
spin-alignment energy: 200 cm^-1
g-2 for xy: along z 0.080, along x 0.200
Fe2+ xy, spin along z: <S> 1.9895, <L> 0.1414 (diagonalization)
  formula: contact 64.45, orbital -9.48, dipolar -16.93, total 38.04 T
  diagonalization: contact 64.11, orbital -8.38, dipolar -14.95, total 40.78 T
Fe2+ xy, spin along x: <S> 1.9893, <L> 0.3827 (diagonalization)
  formula: contact 64.45, orbital -23.70, dipolar 8.47, total 49.21 T
  diagonalization: contact 64.10, orbital -22.68, dipolar 6.76, total 48.18 T
Fe2+ xz/yz, spin along z: <S> 1.9876, <L> 0.9939 (diagonalization)
  formula: contact 64.45, orbital -59.26, dipolar 8.47, total 13.66 T
  diagonalization: contact 64.05, orbital -58.89, dipolar 6.19, total 11.34 T
Fe2+ / Fe3+ field: xy z 0.545, xy x 0.644, xz/yz z 0.152
no test failed
```
